# Complex bands and midgap decay in a chain with alternating hoppings: verification in Python

```python
# Result under test: in a chain with alternating hoppings the gap states obey
#   cosh(kappa a) = (v^2 + w^2 - E^2) / (2 v w),
# so at midgap (E = 0) the amplitude decay per cell is kappa a = |ln(v/w)|.
# v: hopping A-B inside a cell; w: hopping B-A between cells; a: cell length;
# m: staggered on-site energy (+m on A, -m on B), zero unless stated;
# t_m: hopping in a uniform metal chain; t_c: hopping from metal to first A site.
# LDOS: local density of states per spin. All energies are in eV.
import numpy as np

v, w, cell_nm = 1.5, 1.0, 0.5
t_m, t_c, stagger = 2.0, 1.0, 0.3


def ring_energies(v, w, m=0.0, cells=40):
    """Spectrum of a closed ring, by diagonalization."""
    size = 2 * cells
    h = np.diag(np.tile([m, -m], cells)).astype(float)
    for i in range(size):
        j = (i + 1) % size
        h[i, j] = h[j, i] = v if i % 2 == 0 else w
    return np.linalg.eigvalsh(h)


def ring_gap(v, w, m=0.0):
    e = ring_energies(v, w, m)
    half = len(e) // 2
    return e[half] - e[half - 1]


def cell_factors(energy, v, w, m=0.0):
    """Amplitude factors per cell from the site-by-site recurrence."""
    to_b = np.array([[0, 1], [-w / v, (energy - m) / v]])
    to_next_a = np.array([[0, 1], [-v / w, (energy + m) / w]])
    return np.linalg.eigvals(to_next_a @ to_b)


def decay(energy, v, w, m=0.0):
    """kappa*a from the transfer matrix; checks the sign change per cell."""
    factors = cell_factors(energy, v, w, m)
    assert np.all(np.abs(np.imag(factors)) < 1e-10)
    assert np.all(np.real(factors) < 0)
    return float(np.max(np.log(np.abs(factors))))


def decay_formula(energy, v, w, m=0.0):
    return np.arccosh((v**2 + w**2 + m**2 - energy**2) / (2 * v * w))


def contact_ldos(energy, v, w, cells=60):
    """LDOS on A and B sites of a long semiconductor joined to the metal."""
    # The far end is a strong bond, so it carries no midgap end state.
    size = 2 * cells if v > w else 2 * cells + 1
    h = np.zeros((size, size), dtype=complex)
    for i in range(size - 1):
        h[i, i + 1] = h[i + 1, i] = v if i % 2 == 0 else w
    g = (energy - 1j * np.sqrt(4 * t_m**2 - energy**2)) / (2 * t_m**2)
    # Defining equation of the retarded end-site function of the metal
    assert abs(g * (energy - t_m**2 * g) - 1) < 1e-12 and g.imag < 0
    h[0, 0] += t_c**2 * g
    green = np.linalg.inv(energy * np.eye(size) - h)
    rho = -np.diag(green).imag / np.pi
    return rho[0::2], rho[1::2]


# Real bands and gap
ka = 2 * np.pi * np.arange(40) / 40
band = np.sqrt(np.maximum(v**2 + w**2 + 2 * v * w * np.cos(ka), 0))
assert np.allclose(ring_energies(v, w), np.sort(np.r_[band, -band]), atol=1e-10)
gap = ring_gap(v, w)
assert abs(gap - 2 * abs(v - w)) < 1e-10

# Complex band for several hopping pairs, and the midgap logarithm
for p, q in [(1.5, 1.0), (1.0, 1.5), (3.0, 0.4), (1.1, 1.0)]:
    energies = np.linspace(-0.95, 0.95, 39) * abs(p - q)
    curve = np.array([decay(e, p, q) for e in energies])
    assert np.allclose(curve, decay_formula(energies, p, q), atol=1e-9)
    assert np.argmax(curve) == 19
    assert abs(decay(0.0, p, q) - abs(np.log(p / q))) < 1e-12
    sinh_gap = 4 * np.sqrt(p * q) * np.sinh(decay(0.0, p, q) / 2)
    assert abs(ring_gap(p, q) - sinh_gap) < 1e-9

# Expansions near midgap and near the band edge
kappa0 = decay(0.0, v, w)
curvature = (kappa0 - decay(0.01, v, w)) / 0.01**2
assert abs(curvature * abs(v**2 - w**2) - 1) < 1e-3
near_edge = abs(v - w) * (1 - 1e-4)
edge_law = np.sqrt(((v - w)**2 - near_edge**2) / (v * w))
assert abs(decay(near_edge, v, w) / edge_law - 1) < 1e-4

# One loop around each branch point exchanges the two bands
for side in (1, -1):
    centre = np.pi + 1j * side * abs(np.log(v / w))
    track = []
    for angle in np.linspace(0, 2 * np.pi, 401):
        z = np.exp(1j * (centre + 0.2 * np.exp(1j * angle)))
        roots = np.linalg.eigvals(np.array([[0, v + w / z], [v + w * z, 0]]))
        last = track[-1] if track else roots[0]
        track.append(roots[np.argmin(np.abs(roots - last))])
    assert abs(track[-1] + track[0]) < 1e-9 and abs(track[0]) > 0.1

# Staggered on-site energies: faster midgap decay than the logarithm
kappa_stagger = decay(0.0, v, w, stagger)
gap_stagger = ring_gap(v, w, stagger)
assert abs(kappa_stagger - decay_formula(0.0, v, w, stagger)) < 1e-10
assert abs(gap_stagger - 2 * np.hypot(v - w, stagger)) < 1e-10
assert kappa_stagger > abs(np.log(v / w)) + 0.01

# Metal contact, v > w: tail on B sites
rho_a, rho_b = contact_ldos(0.0, v, w)
n = np.arange(10)
tail = t_c**2 / (np.pi * t_m * v**2) * (w / v)**(2 * n)
assert np.allclose(rho_b[:10], tail, rtol=1e-8, atol=0)
assert np.max(np.abs(rho_a)) < 1e-12
total = np.sum(rho_a) + np.sum(rho_b)
assert abs(total - t_c**2 / (np.pi * t_m * (v**2 - w**2))) < 1e-10

# Metal contact with exchanged hoppings: broadened end state on A sites
end_a, end_b = contact_ldos(0.0, w, v)
end_tail = t_m / (np.pi * t_c**2) * (w / v)**(2 * n)
assert np.allclose(end_a[:10], end_tail, rtol=1e-8, atol=0)
assert np.max(np.abs(end_b)) < 1e-12

# Away from midgap both sublattices decay at twice the amplitude rate
e_off = 0.25
for p, q in [(v, w), (w, v)]:
    for rho in contact_ldos(e_off, p, q):
        rates = -np.log(rho[1:9] / rho[:8])
        assert np.allclose(rates, 2 * decay(e_off, p, q), atol=1e-7)
off_a, off_b = contact_ldos(e_off, v, w)

print(f"hopping inside cell v = {v:.2f} eV")
print(f"hopping between cells w = {w:.2f} eV")
print(f"cell length a = {cell_nm:.2f} nm")
print(f"metal hopping t_m = {t_m:.2f} eV")
print(f"contact hopping t_c = {t_c:.2f} eV")
print(f"gap from ring diagonalization = {gap:.4f} eV")
print(f"hopping ratio v/w = {v / w:.4f} (dimensionless)")
print(f"ln(v/w) = {np.log(v / w):.6f} (dimensionless)")
for e in (0.0, 0.1, 0.25, 0.4, 0.49):
    print(f"kappa*a from transfer matrix at E = {e:.2f} eV: {decay(e, v, w):.6f}")
quadratic = kappa0 - e_off**2 / abs(v**2 - w**2)
print(f"quadratic estimate of kappa*a at E = {e_off:.2f} eV: {quadratic:.6f}")
print(f"midgap amplitude factor per cell = {-np.exp(-kappa0):.6f}")
print(f"midgap density factor per cell = {np.exp(-2 * kappa0):.6f}")
print(f"midgap kappa = {kappa0 / cell_nm:.4f} 1/nm")
print(f"midgap amplitude decay length = {cell_nm / kappa0:.4f} nm")
print(f"midgap density decay length = {cell_nm / (2 * kappa0):.4f} nm")
print(f"metal end-site LDOS, uncoupled, E = 0: {1 / (np.pi * t_m):.6f} 1/eV")
for i in range(4):
    print(f"midgap LDOS on B, cell {i + 1}, v > w: {rho_b[i]:.6f} 1/eV")
print(f"midgap LDOS summed over semiconductor, v > w: {total:.6f} 1/eV")
for i in range(3):
    print(f"midgap LDOS on A, cell {i + 1}, v and w exchanged: {end_a[i]:.6f} 1/eV")
print(f"LDOS on A, cell 1, E = {e_off:.2f} eV, v > w: {off_a[0]:.6f} 1/eV")
print(f"LDOS on B, cell 1, E = {e_off:.2f} eV, v > w: {off_b[0]:.6f} 1/eV")
print(f"LDOS factor per cell on A, E = {e_off:.2f} eV: {off_a[1] / off_a[0]:.6f}")
print(f"LDOS factor per cell on B, E = {e_off:.2f} eV: {off_b[1] / off_b[0]:.6f}")
print(f"stagger m = {stagger:.2f} eV")
print(f"gap with stagger = {gap_stagger:.4f} eV")
print(f"midgap kappa*a with stagger = {kappa_stagger:.6f}")
print("all tests passed")
```

Printed output:

```
hopping inside cell v = 1.50 eV
hopping between cells w = 1.00 eV
cell length a = 0.50 nm
metal hopping t_m = 2.00 eV
contact hopping t_c = 1.00 eV
gap from ring diagonalization = 1.0000 eV
hopping ratio v/w = 1.5000 (dimensionless)
ln(v/w) = 0.405465 (dimensionless)
kappa*a from transfer matrix at E = 0.00 eV: 0.405465
kappa*a from transfer matrix at E = 0.10 eV: 0.397380
kappa*a from transfer matrix at E = 0.25 eV: 0.351737
kappa*a from transfer matrix at E = 0.40 eV: 0.244341
kappa*a from transfer matrix at E = 0.49 eV: 0.081218
quadratic estimate of kappa*a at E = 0.25 eV: 0.355465
midgap amplitude factor per cell = -0.666667
midgap density factor per cell = 0.444444
midgap kappa = 0.8109 1/nm
midgap amplitude decay length = 1.2332 nm
midgap density decay length = 0.6166 nm
metal end-site LDOS, uncoupled, E = 0: 0.159155 1/eV
midgap LDOS on B, cell 1, v > w: 0.070736 1/eV
midgap LDOS on B, cell 2, v > w: 0.031438 1/eV
midgap LDOS on B, cell 3, v > w: 0.013972 1/eV
midgap LDOS on B, cell 4, v > w: 0.006210 1/eV
midgap LDOS summed over semiconductor, v > w: 0.127324 1/eV
midgap LDOS on A, cell 1, v and w exchanged: 0.636620 1/eV
midgap LDOS on A, cell 2, v and w exchanged: 0.282942 1/eV
midgap LDOS on A, cell 3, v and w exchanged: 0.125752 1/eV
LDOS on A, cell 1, E = 0.25 eV, v > w: 0.007547 1/eV
LDOS on B, cell 1, E = 0.25 eV, v > w: 0.076615 1/eV
LDOS factor per cell on A, E = 0.25 eV: 0.494863
LDOS factor per cell on B, E = 0.25 eV: 0.494863
stagger m = 0.30 eV
gap with stagger = 1.1662 eV
midgap kappa*a with stagger = 0.471710
all tests passed
```
